# Ehrenfest relations and the Prigogine-Defay ratio of a quartic ferroelectric

## Three jumps that fit together

A model ferroelectric with a Curie temperature of 340 K is cooled through its transition at zero pressure. Its heat capacity per volume rises by 0.3825 J/(cm³ K), its volume expansivity changes by $-2.25\times10^{-4}$ K⁻¹, and its isothermal compressibility rises by 0.045 GPa⁻¹. These three quantities are found in different measurements, yet in SI units

$$(3.825\times10^{5})(4.5\times10^{-11})=1.72\times10^{-5},\qquad 340\,(2.25\times10^{-4})^2=1.72\times10^{-5}.$$

The heat-capacity jump times the compressibility jump equals the temperature times the square of the expansivity jump. The quotient of the two sides is the Prigogine-Defay ratio, and here it is one. I want to know why, and when it stops being so.

## Simple case: one fixed pressure

Take a uniaxial crystal with short-circuited electrodes, so that the electric field is zero. Let $V_0$ be a fixed reference volume of the sample and $P$ its dipole moment divided by $V_0$. In mean-field theory the Gibbs free energy is

$$G=G_0+V_0\left[\tfrac12 a\,t\,P^2+\tfrac14 bP^4\right],\qquad t=T-T_c,\quad a,b>0,$$

where $G_0$ is smooth. Equilibrium requires

$$\frac{1}{V_0}\frac{\partial G}{\partial P}=P\,(at+bP^2)=0 .$$

For $t>0$ the bracket is positive and $P=0$ is the one solution. For $t<0$ there are also the solutions $P^2=-at/b$. The curvature $at+3bP^2$ decides between them: it equals $at<0$ at $P=0$, a maximum, and $at-3at=-2at>0$ at the new solutions, which are minima. Putting $P^2=-at/b$ into the bracket of $G$ gives, below $T_c$,

$$G_{\rm ex}=V_0\left[-\frac{a^2t^2}{2b}+\frac{a^2t^2}{4b}\right]=-\frac{V_0K}{2}\,t^2,\qquad K=\frac{a^2}{2b}.$$

The subscript "ex" means the excess over the state $P=0$ at the same temperature and pressure. Above $T_c$ the excess is zero. Since $S=-\partial G/\partial T$ and $C_p=T\,\partial S/\partial T$,

$$S_{\rm ex}=V_0Kt,\qquad C_{p,\rm ex}=V_0TK .$$

Two limits check this. As $t\to0^-$ the excess entropy vanishes, so there is no latent heat, while the heat capacity keeps a finite step. As $b\to0^+$ the step diverges: the quartic term then no longer limits $P$, and a higher power is needed. For $b<0$ the transition is of first order and the rest of this notebook does not apply.

## Generalization: the Curie temperature moves with pressure

Now let $T_c=T_c(p)$ under hydrostatic pressure, with slope $s=dT_c/dp\neq0$, and keep $a$ and $b$ constant for the moment. The excess free energy has the same form, with $t=T-T_c(p)$, so

$$\frac{\partial t}{\partial T}=1,\qquad \frac{\partial t}{\partial p}=-s .$$

The volume follows from $V=\partial G/\partial p$:

$$V_{\rm ex}=-V_0Kt\,(-s)=V_0Kst .$$

It too vanishes at $T_c$. If $s<0$, then $V_{\rm ex}>0$ below $T_c$: the ferroelectric phase is the larger one. This is consistent, because pressure then works against it and lowers $T_c$.

The expansivity and the isothermal compressibility are defined by $V\alpha=(\partial V/\partial T)_p$ and $V\kappa=-(\partial V/\partial p)_T$. Differentiating $V_{\rm ex}$, with $s'=ds/dp$,

$$\frac{\partial V_{\rm ex}}{\partial T}=V_0Ks,\qquad
-\frac{\partial V_{\rm ex}}{\partial p}=-V_0K\left[s(-s)+ts'\right]=V_0K\,(s^2-ts').$$

Let $\Delta$ mean ferroelectric minus paraelectric, both taken at the transition. The volume $V$ is the same in both phases there, so $\Delta(V\alpha)=V\Delta\alpha$ and $\Delta(V\kappa)=V\Delta\kappa$. Setting $t=0$,

$$\Delta C_p=V_0T_cK,\qquad V\Delta\alpha=V_0Ks,\qquad V\Delta\kappa=V_0Ks^2 .$$

The common factor $V_0K$ cancels in two quotients, which are the Ehrenfest relations:

$$\boxed{\;\frac{dT_c}{dp}=\frac{T_cV\Delta\alpha}{\Delta C_p}=\frac{\Delta\kappa}{\Delta\alpha}\;}$$

The Prigogine-Defay ratio is

$$\Pi=\frac{\Delta C_p\,\Delta\kappa}{T_cV(\Delta\alpha)^2}
=\frac{(V_0T_cK)(V_0Ks^2/V)}{T_cV\,(V_0Ks/V)^2}=1 .$$

Each step in $p$ instead of $T$ costs one factor of $s$. The heat capacity carries none, the expansivity one and the compressibility two, so the slope drops out of $\Pi$.

The limit $s\to0$ needs care. Both $\Delta\alpha$ and $\Delta\kappa$ vanish, and $\Pi$ tends to one because the factors $s^2$ cancel before the limit is taken. At $s=0$ itself the ratio is $0/0$ and has no value. The sign of $s$ matters for $\Delta\alpha$ alone; $\Delta C_p$ and $\Delta\kappa$ are positive for either sign.

## The same relations without the Landau expansion

The derivation used a particular $G$. To see which part was essential, I keep just the fact that $S$ and $V$ are continuous at every point of the transition line. Then $d(\Delta S)=0$ and $d(\Delta V)=0$ for a displacement $(dT,dp)$ along the line. In each phase

$$dS=\frac{C_p}{T}\,dT-V\alpha\,dp,\qquad dV=V\alpha\,dT-V\kappa\,dp,$$

where the second coefficient of $dS$ comes from the Maxwell relation $(\partial S/\partial p)_T=-(\partial V/\partial T)_p$. Subtracting the phases gives

$$\frac{\Delta C_p}{T_c}\,dT=V\Delta\alpha\,dp,\qquad \Delta\alpha\,dT=\Delta\kappa\,dp .$$

Solving each for $dT/dp$ returns the two Ehrenfest relations, and equating them gives $\Pi=1$. The conditions are an equilibrium line on which $S$ and $V$ are continuous, finite jumps, and $\Delta\alpha\ne0$. The Landau model adds the sizes of the jumps and shows that a quartic ferroelectric meets these conditions.

## Second generalization: all coefficients vary

In a crystal, pressure changes more than $T_c$. Let

$$\frac{G-G_0}{V_0}=g=\tfrac12AP^2+\tfrac14BP^4+\tfrac16cP^6,\qquad A=a(p)\,[T-T_c(p)],$$

with $B(T,p)>0$ and constant $c\ge0$. Write $y_1=T$, $y_2=p$, and let subscripts denote partial derivatives. At equilibrium $g_P=0$, so the first derivative of the minimized function $\bar g$ is $\bar g_i=g_i$. Differentiating once more,

$$\bar g_{ij}=g_{ij}+g_{iP}\frac{\partial P}{\partial y_j},\qquad
g_{jP}+g_{PP}\frac{\partial P}{\partial y_j}=0
\;\Rightarrow\;
\bar g_{ij}=g_{ij}-\frac{g_{iP}\,g_{jP}}{g_{PP}} .$$

In the ferroelectric phase $A=-BP^2-cP^4$. With $x=P^2$ this gives

$$g_{PP}=A+3Bx+5cx^2=2x(B+2cx),\qquad g_{iP}=P\,(A_i+B_ix),$$

and therefore

$$\bar g_{ij}=\tfrac12A_{ij}x+\tfrac14B_{ij}x^2-\frac{(A_i+B_ix)(A_j+B_jx)}{2(B+2cx)} .$$

At the transition $x\to0$, $A_T=a$ and $A_p=-as$; the term $a'(p)\,t$ in $A_p$ vanishes with $t$. What remains is

$$\bar g_{ij}\to-\frac{a^2}{2B}\begin{pmatrix}1&-s\\-s&s^2\end{pmatrix}.$$

These are the earlier jumps, with $a$ and $B$ taken at the transition. The variation of $a$ and $B$ and the sixth-order term have no effect on them. The determinant is zero, and since

$$\Pi=\frac{\bar g_{TT}\,\bar g_{pp}}{\bar g_{Tp}^{\,2}},$$

a zero determinant with $\bar g_{Tp}\neq0$ is the same statement as $\Pi=1$. The physical reason is now visible. Heat and pressure both act on the soft part of the crystal through a single variable, $P$, so the extra response is a product of two couplings divided by one stiffness.

A second case shows what one variable contributes. Suppose two uncoupled order parameters, with constants $K_1,K_2$ and slopes $s_1,s_2$, have transition lines that cross at a point. Between the region where both vanish and the region where both are nonzero, the differences at that point add, and

$$\Pi=\frac{(K_1+K_2)(K_1s_1^2+K_2s_2^2)}{(K_1s_1+K_2s_2)^2}
=1+\frac{K_1K_2(s_1-s_2)^2}{(K_1s_1+K_2s_2)^2}.$$

The formula needs $K_1s_1+K_2s_2\neq0$; where that sum vanishes, the expansivity difference is zero and $\Pi$ has no value. Otherwise $\Pi$ exceeds one unless the slopes agree. If they agree, the two lines share a tangent and $\Pi$ returns to one.

## Away from the transition

A measurement cannot sit at $t=0$. Define $\Pi_{\rm ex}$ by the same quotient of second derivatives at a finite distance below $T_c$, with the state $P=0$ as reference. For constant $a$, constant $b$ and $c=0$, the derivatives found earlier give

$$\Pi_{\rm ex}=\frac{K\cdot K(s^2-ts')}{(Ks)^2}=1-\frac{t\,s'}{s^2}.$$

With $s=-200$ K/GPa, $s'=-100$ K/GPa² and $t=-10$ K, this is $1-1000/40000=0.975$. For $c=0$ the deviation is linear in $t$, and it disappears at the transition. With the sixth-order coefficient used later, the value at 10 K is 0.968 instead.

The general formula for $\bar g_{ij}$ shows where it comes from: the explicit terms $A_{ij}$ and $B_{ij}$. If $a$ is constant and both $T_c$ and $B$ are linear in $p$ and $T$, these terms vanish. The product form then survives at finite distance, sixth-order term included, and $\Pi_{\rm ex}=1$ wherever $\bar g_{Tp}\ne0$.

## The numbers at the transition

The parameters are rounded values in the regime of Sn₂P₂S₆, whose Curie temperature falls strongly with pressure: $T_c=340$ K, $s=-200$ K/GPa, $a=1.5\times10^6$ J m C⁻² K⁻¹ and $b=10^9$ J m⁵ C⁻⁴, at $p=0$. They are rough and not a fit. The reference volume is the volume at this transition, so $V=V_0$. Then

$$K=\frac{(1.5\times10^6)^2}{2\times10^9}=1125\ \text{J m}^{-3}\text{K}^{-2},$$

$$\frac{\Delta C_p}{V_0}=340\times1125=3.825\times10^5\ \text{J m}^{-3}\text{K}^{-1},$$

$$\Delta\alpha=1125\times(-2\times10^{-7})=-2.25\times10^{-4}\ \text{K}^{-1},$$

$$\Delta\kappa=1125\times(2\times10^{-7})^2=4.5\times10^{-11}\ \text{Pa}^{-1}.$$

The values in the opening paragraph did not use these formulas. They came from solving the equilibrium condition for $P^2$ numerically, inserting the solution in $G$, and taking finite differences of $G$ at points $10^{-6}$ K above and below $T_c$. The two Ehrenfest quotients of those values are

$$\frac{340\times(-2.25\times10^{-4})}{3.825\times10^5}=-2.0\times10^{-7}\ \text{K/Pa},\qquad
\frac{0.045}{-2.25\times10^{-4}}=-200\ \text{K/GPa},$$

which agree with each other and with the slope put in.

One kelvin below $T_c$ the polarization is $\sqrt{1.5\times10^6/10^9}=0.0387$ C/m², or 3.9 µC/cm². Ten kelvin below, the quartic model gives an excess volume strain of $Kst=0.225$ percent; the sixth-order term estimated in the next section lowers this to 0.16 percent.

## What a real crystal changes

**Sixth-order term.** This correction to the individual responses vanishes at $T_c$ but is large ten kelvin below it. With $a$ and $b$ constant, $-\bar g_{TT}=a^2/[2(b+2cx)]$. Solving $cx^2+bx=a|t|$ gives $b+2cx=\sqrt{b^2+4ca|t|}$, hence

$$\frac{-\bar g_{TT}}{K}=\left(1+\frac{4ca|t|}{b^2}\right)^{-1/2}.$$

For a rough $c=3.5\times10^{10}$ J m⁹ C⁻⁶ this is 0.91 at 1 K and 0.57 at 10 K below $T_c$. A step in $C_p/T$ read off 10 K below the transition would thus be 43 percent too small relative to the true jump. At 300 K the polarization falls from 24.5 to 17.2 µC/cm²; the measured value near room temperature is roughly 15.

**Stray field.** A field $E$ adds $-V_0EP$ to $G$, and equilibrium becomes $atP+bP^3=E$. Setting $P=(E/b)^{1/3}u$ and $t=\theta\tau$ with $\theta=b^{1/3}E^{2/3}/a$ reduces this to $\tau u+u^3=1$. For 1 kV/cm the width is $\theta=1.4$ K. The excess entropy per volume is $-aP^2/2$, so

$$\frac{C_{p,\rm ex}}{V_0TK}=\frac{2u^2}{\tau+3u^2}.$$

At $\tau=1$, $u=0.682$ and the quotient is 0.39: one width above $T_c$, 39 percent of the step is already present. For $\tau\to-\infty$, $u^2\to-\tau$ and the quotient tends to one, as it must. The step therefore has to be extrapolated from outside the rounded region, where the sixth-order term is already at work.

**Incomplete compensation.** In a plate with its polar axis along the normal and no compensating charge, the depolarizing field adds $P^2/(2\varepsilon_0\varepsilon_b)$ to $g$. With a background permittivity $\varepsilon_b=10$, this would lower $T_c$ by $1/(a\varepsilon_0\varepsilon_b)\approx7500$ K. Such a number means that the uniformly polarized state does not form at all. A real uncompensated plate splits into domains instead. For a plate of thickness $L$ with in-plane permittivity $\varepsilon_\perp$, a polarization wave becomes unstable about $2\pi\sqrt{\gamma/(\varepsilon_0\varepsilon_\perp)}/(aL)$ below $T_c$, where $\gamma$ is the gradient coefficient introduced under "Fluctuations". For $\varepsilon_\perp$ between 10 and 50 this is a few millikelvin at $L=1$ mm and a few kelvin at $L=1$ µm. The zero-field condition is thus needed for the uniform, single-domain picture used here, not for the transition to exist. It is not needed for the ratio either: a depolarizing term independent of $T$ and $p$ only shifts $T_c$ and leaves $\Pi=1$.

**Adiabatic compressibility.** If hydrostatic pressure varies too fast for heat to flow, but slowly enough for $P$ to follow, the volume responds with the adiabatic compressibility $\kappa_S$. Setting $dS=0$ gives $dT=(TV\alpha/C_p)\,dp$, and inserting this in $dV$ gives

$$\kappa_S=\kappa-\frac{TV\alpha^2}{C_p}.$$

The paraelectric background is taken as 1.7 J/(cm³ K) and $5\times10^{-5}$ K⁻¹. The ferroelectric values are then 2.08 J/(cm³ K) and $-1.75\times10^{-4}$ K⁻¹. The corrections are 0.0050 GPa⁻¹ below $T_c$ and 0.0005 GPa⁻¹ above, so the jump is $0.045-0.0050+0.0005=0.0405$ GPa⁻¹. Used in place of $\Delta\kappa$, it gives a ratio of 0.90. For these parameters that error is larger than the effect of the curvature of $T_c(p)$ at 10 K.

**Fluctuations.** Above $T_c$ let a polarization wave of wave vector $k$, at angle $\vartheta$ to the polar axis, have stiffness $A+\gamma k^2+D\cos^2\vartheta$, with $A=at$ and $D=1/(\varepsilon_0\varepsilon_b)$. The Gaussian free energy per volume is $\tfrac12k_BT\int\ln(\text{stiffness})\,d^3k/(2\pi)^3$. The heat capacity is $-T$ times its second temperature derivative. The most singular part of this, divided by the mean-field step $Ta^2/(2b)$, is

$$k_BTb\int\!\frac{d^3k}{(2\pi)^3}\frac{1}{(A+\gamma k^2+D\cos^2\vartheta)^2}
=\frac{k_BTb}{8\pi\gamma^{3/2}}\,\frac{\operatorname{arsinh}\sqrt{D/A}}{\sqrt D}.$$

The radial integral gives $\pi/(4\gamma^{3/2}\sqrt{A+D\cos^2\vartheta})$, and the angular one gives the inverse hyperbolic sine. With a rough $\gamma=10^{-10}$ J m³ C⁻², the result 1 K above $T_c$ is 0.9 percent. Without the dipolar term $D$ it would be 15 percent. The integral runs over all wave vectors; stopping it near the edge of the Brillouin zone, at $k\approx5\times10^9$ m⁻¹, lowers the 0.9 percent to about 0.6, so only the order of magnitude is meaningful. The less singular term left out here is about $-1.4$ percent of the step with the same cutoff. It changes by less than 0.03 percentage points over the first 10 K above $T_c$, so it acts as a nearly constant background, although it contains a weak $t\ln t$ piece and its size depends strongly on the cutoff (from $-0.5$ to $-3$ percent for $k$ between $3$ and $8\times10^9$ m⁻¹). The singular expression still grows logarithmically as $t\to0$, so a finite jump is strictly a mean-field statement. The growth is slow, however: for these parameters the expression is still only about 2 percent at $10^{-6}$ K above $T_c$.

**The model beside the material.** The Curie temperature and its pressure slope are close to those of Sn₂P₂S₆. The compressibility jump is less secure: it exceeds the assumed paraelectric value of 0.033 GPa⁻¹, and I take it as a property of these rounded parameters, not as an observed softening. Since $\Delta\kappa$ is proportional to $a^2/b$, an error in that quotient changes all three jumps by the same factor and leaves $\Pi$ untouched. The main values are in the numerical output below.

## Values computed for the example and the checks

```
Inputs (rough, regime of Sn2P2S6), p = 0
Curie temperature: 340 K
slope dTc/dp: -200 K/GPa
a: 1.5e+06 J m/(C^2 K)
b: 1e+09 J m^5/C^4
paraelectric heat capacity: 1.7 J/(cm^3 K)
paraelectric expansivity: 5e-05 1/K
paraelectric compressibility: 0.033 1/GPa
Jumps at Tc, ferroelectric minus paraelectric
K = a^2/(2b): 1125 J/(m^3 K^2)
heat-capacity jump: 0.3825 J/(cm^3 K)
expansivity jump: -0.000225 1/K
compressibility jump: 0.045 1/GPa
slope from heat capacity and expansivity: -200 K/GPa
slope from compressibility and expansivity: -200 K/GPa
Prigogine-Defay ratio: 1
Below Tc, quartic model
polarization 1 K below Tc: 3.873 uC/cm2
excess volume strain 10 K below Tc: 0.225 percent
Neglected effects
sixth-order coefficient: 3.5e+10 J m^9/C^6
polarization at 300 K, quartic: 24.49 uC/cm2
polarization at 300 K, with sixth order: 17.18 uC/cm2
excess Cp/T over its value at Tc, 1 K below: 0.9091
excess Cp/T over its value at Tc, 10 K below: 0.568
curvature of Tc(p): -100 K/GPa^2
excess ratio 10 K below Tc, curved Tc(p): 0.975
excess ratio 10 K below Tc, linear Tc and b, sixth order: 1
adiabatic compressibility jump: 0.0405 1/GPa
ratio if adiabatic jump is used: 0.9
stray field: 1 kV/cm
rounding width: 1.436 K
share of Cp/T jump one width above Tc: 0.3885
background relative permittivity: 10
Tc lowering in uncompensated plate, formal: 7529 K
gradient coefficient: 1e-10 J m^3/C^2
fluctuation Cp over jump, 1 K above, no dipolar term: 0.153
fluctuation Cp over jump, 1 K above, dipolar term: 0.00906
```
